# Slab surface energies and the separate bulk energy: a numerical check

```python
"""Surface energy of a slab: separate bulk energy versus slope fit.

Result under test: the energy per surface site of an N-layer slab is
    E(N) = 2*gamma + N*e + r(N),  r(N) -> 0,
so [E(N) - N*e_ref]/2 drifts by (e - e_ref)/2 per layer unless e_ref = e.
A straight-line fit of E(N) gives e (slope) and 2*gamma (intercept).
The fit keeps the in-plane mesh error of gamma, and r(N) is slow in a metal.

Model: simple cubic lattice, hopping -t, staggered site energies +-Delta,
half filling, spin factor 2, independent electrons, rigid lattice.
gamma: surface energy per site of one face; e: bulk energy per site.
M: in-plane mesh is M x M; kappa: decay constant per layer,
with r(N) ~ exp(-2*kappa*N) up to sign and a power of N (insulator).
Energies in hartree (Eh), lengths in bohr.
"""
import numpy as np
from scipy.constants import physical_constants

t, Delta, a = 0.05, 0.05, 6.0
M = 4


def chain_links(n, periodic):
    """Nearest-neighbour adjacency matrix of a chain or a ring."""
    links = np.eye(n, k=1) + np.eye(n, k=-1)
    if periodic:
        links[0, -1] = links[-1, 0] = 1.0
    return links


def real_space_energy(m, layers, gap, periodic_z=False):
    """Energy per surface site from the lowest half of the eigenvalues."""
    ring, im, iz = chain_links(m, True), np.eye(m), np.eye(layers)
    normal = chain_links(layers, periodic_z)
    h = -t * (np.kron(np.kron(ring, im), iz)
              + np.kron(np.kron(im, ring), iz)
              + np.kron(np.kron(im, im), normal))
    ix, iy, il = np.indices((m, m, layers))
    h += np.diag(gap * (-1.0) ** (ix + iy + il).ravel())
    levels = np.linalg.eigvalsh(h)
    return 2 * levels[:len(levels) // 2].sum() / m**2


def in_plane_band(m):
    c = 2 * t * np.cos(2 * np.pi * np.arange(m) / m)
    return (c[:, None] + c[None, :]).ravel()


def bulk_energy(m, nz, gap):
    """Bulk energy per site from an m x m x nz k sum."""
    z = 2 * t * np.cos(2 * np.pi * np.arange(nz) / nz)
    return -np.mean(np.hypot(gap, in_plane_band(m)[:, None] + z[None, :]))


def surface_formula(m, nz, gap):
    """gamma from end-point values minus the mean over the normal k."""
    x = in_plane_band(m)
    ends = 0.5 * (np.hypot(gap, x + 2 * t) + np.hypot(gap, x - 2 * t))
    return 0.5 * (ends.mean() + bulk_energy(m, nz, gap))


# Bulk k sum against direct diagonalization of a periodic cluster
cluster = real_space_energy(M, 8, Delta, periodic_z=True) / 8
assert abs(cluster - bulk_energy(M, 8, Delta)) < 1e-12

# Insulating slabs by direct diagonalization
thick = [2, 4, 8, 10, 12, 14, 16, 24]
E = {n: real_space_energy(M, n, Delta) for n in thick}
e_match = bulk_energy(M, 256, Delta)
e_dense = bulk_energy(64, 128, Delta)
e_coarse = bulk_energy(M, 4, Delta)
gamma_M = surface_formula(M, 256, Delta)
gamma_inf = surface_formula(64, 128, Delta)
naive = {n: (E[n] - n * e_dense) / 2 for n in thick}
matched = {n: (E[n] - n * e_match) / 2 for n in thick}

assert gamma_M > 0
assert abs(matched[24] - gamma_M) < 1e-9
drift = (naive[24] - naive[12]) / 12
assert abs(drift - (e_match - e_dense) / 2) < 1e-8
assert abs(drift) > 1e-5
drift_coarse = ((E[24] - 24 * e_coarse) - (E[12] - 12 * e_coarse)) / 24
assert abs(drift_coarse - (e_match - e_coarse) / 2) < 1e-8
assert abs(drift_coarse) > 1e-5

# Straight-line fit: compare with the independent k-sum results
window = np.array([8, 10, 12, 14, 16])
slope, intercept = np.polyfit(window, [E[n] for n in window], 1)
gamma_fit = intercept / 2
assert abs(slope - e_match) < 1e-6
assert abs(gamma_fit - gamma_M) < 3e-6
# The fit does not cure the in-plane mesh error of gamma
assert abs(gamma_fit - gamma_inf) > 2e-5

# Mismatch with the dense bulk disappears as the slab mesh is refined
meshes = [4, 8, 12]
mismatch = {m: bulk_energy(m, 256, Delta) - e_dense for m in meshes}
gamma_mesh = {m: surface_formula(m, 256, Delta) for m in meshes}
assert abs(mismatch[12]) < 0.1 * abs(mismatch[4])

# Decay of the remainder for the in-plane channel at zero band energy
kappa = np.arcsinh(Delta / (2 * t))
theta = 2 * np.pi * np.arange(512) / 512
mean_f = np.mean(np.hypot(Delta, 2 * t * np.cos(theta)))


def channel_remainder(n):
    h = -t * chain_links(n, False)
    h += np.diag(Delta * (-1.0) ** np.arange(n))
    levels = np.linalg.eigvalsh(h)
    energy = 2 * levels[levels < 0].sum()
    return energy + (n + 1) * mean_f - np.hypot(Delta, 2 * t)


r10, r14 = channel_remainder(10), channel_remainder(14)
kappa_num = np.log(r10 * np.sqrt(11) / (r14 * np.sqrt(15))) / 8
assert abs(kappa_num / kappa - 1) < 0.02

# Noise of the fitted gamma: formula against random trials
noise = 1e-5
rng = np.random.default_rng(7)
trials = rng.normal(0, noise, (len(window), 20000))
noise_num = np.std(np.polyfit(window, trials, 1)[1] / 2)
spread = np.sum((window - window.mean()) ** 2)
noise_law = noise / 2 * np.sqrt(1 / len(window) + window.mean()**2 / spread)
assert abs(noise_num / noise_law - 1) < 0.03

# Metal: Delta = 0, same mesh, slabs again by diagonalization
e_metal = bulk_energy(M, 40000, 0.0)
gamma_metal = surface_formula(M, 40000, 0.0)
Em = {n: real_space_energy(M, n, 0.0) for n in [8, 12, 16, 24, 31, 32]}
rem = {n: Em[n] - n * e_metal - 2 * gamma_metal for n in Em}
law_even = -(3 / 8) * 2 * t * np.pi / (12 * 33)
law_odd = (3 / 8) * 2 * t * np.pi / (6 * 32)
assert abs(rem[32] / law_even - 1) < 0.01
assert abs(rem[31] / law_odd - 1) < 0.01


def metal_fit_error(layers):
    return np.polyfit(layers, [Em[n] for n in layers], 1)[1] / 2 - gamma_metal


err_thin = metal_fit_error([8, 12, 16])
err_thick = metal_fit_error([16, 24, 32])
assert 1.7 < err_thin / err_thick < 2.1
assert abs(err_thick) > abs(rem[32] / 2)

hartree_J = physical_constants["Hartree energy"][0]
bohr_m = physical_constants["Bohr radius"][0]
to_SI = hartree_J / bohr_m**2

print(f"hopping t = {t:.3f} Eh, Delta = {Delta:.3f} Eh")
print(f"lattice constant a = {a:.1f} bohr; slab mesh {M} x {M}")
print(f"matched bulk energy e = {e_match:.8f} Eh/site")
print(f"mesh-converged bulk energy = {e_dense:.8f} Eh/site")
print(f"bulk energy, 4x4x4 mesh = {e_coarse:.8f} Eh/site")
print(f"drift, mesh-converged reference = {drift:.4e} Eh/layer")
print(f"drift, 4x4x4 reference = {drift_coarse:.4e} Eh/layer")
print("N, E(N), gamma with converged ref., gamma with matched ref. (Eh/site)")
for n in thick:
    print(f"{n:3d} {E[n]:.8f} {naive[n]:.8f} {matched[n]:.8f}")
print("fit window N =", *window)
print(f"fit slope = {slope:.8f} Eh/site")
print(f"fit slope minus matched e = {slope - e_match:.2e} Eh/site")
print(f"fit intercept = {intercept:.8f} Eh/site")
print(f"gamma from fit = {gamma_fit:.8f} Eh/site")
print(f"gamma from formula, same mesh = {gamma_M:.8f} Eh/site")
print(f"fit minus formula = {gamma_fit - gamma_M:.2e} Eh/site")
print(f"gamma, mesh-converged = {gamma_inf:.8f} Eh/site")
print(f"mesh error left in fit = {gamma_fit - gamma_inf:.3e} Eh/site")
print(f"relative mesh error = {100 * (gamma_fit / gamma_inf - 1):.2f} %")
print(f"fit gamma/a^2 = {gamma_fit / a**2:.5e} Eh/bohr^2")
print(f"fit gamma/a^2 = {gamma_fit / a**2 * to_SI:.4f} J/m^2")
print(f"converged gamma/a^2 = {gamma_inf / a**2:.5e} Eh/bohr^2")
print(f"converged gamma/a^2 = {gamma_inf / a**2 * to_SI:.4f} J/m^2")
print("M, e(M) minus converged e (Eh/site), gamma(M) (Eh/site)")
for m in meshes:
    print(f"{m:3d} {mismatch[m]:.3e} {gamma_mesh[m]:.8f}")
print(f"kappa: formula {kappa:.5f}, slabs {kappa_num:.5f} per layer")
print(f"noise per slab energy = {noise:.1e} Eh/site")
print(f"noise of gamma: formula {noise_law:.3e} Eh/site")
print(f"noise of gamma: trials {noise_num:.3e} Eh/site")
print(f"metal: gamma = {gamma_metal:.8f} Eh/site, same mesh")
print(f"metal: r(31) = {rem[31]:.4e}, leading law {law_odd:.4e} Eh/site")
print(f"metal: r(32) = {rem[32]:.4e}, leading law {law_even:.4e} Eh/site")
print(f"metal: gamma error, fit N=8,12,16: {err_thin:.3e} Eh/site")
print(f"metal: gamma error, fit N=16,24,32: {err_thick:.3e} Eh/site")
print(f"metal: gamma error, matched bulk N=32: {rem[32] / 2:.3e} Eh/site")
print("ALL CHECKS PASSED")
```

Output:

```
hopping t = 0.050 Eh, Delta = 0.050 Eh
lattice constant a = 6.0 bohr; slab mesh 4 x 4
matched bulk energy e = -0.11680238 Eh/site
mesh-converged bulk energy = -0.11731442 Eh/site
bulk energy, 4x4x4 mesh = -0.11619127 Eh/site
drift, mesh-converged reference = 2.5602e-04 Eh/layer
drift, 4x4x4 reference = -3.0555e-04 Eh/layer
N, E(N), gamma with converged ref., gamma with matched ref. (Eh/site)
  2 -0.21907840 0.00777522 0.00726319
  4 -0.45210970 0.00857398 0.00754992
  8 -0.91926097 0.00962718 0.00757905
 10 -1.15286491 0.01013963 0.00757946
 12 -1.38646957 0.01065171 0.00757952
 14 -1.62007432 0.01116375 0.00757953
 16 -1.85367909 0.01167579 0.00757953
 24 -2.78809816 0.01372391 0.00757953
fit window N = 8 10 12 14 16
fit slope = -0.11680228 Eh/site
fit slope minus matched e = 1.01e-07 Eh/site
fit intercept = 0.01515762 Eh/site
gamma from fit = 0.00757881 Eh/site
gamma from formula, same mesh = 0.00757953 Eh/site
fit minus formula = -7.18e-07 Eh/site
gamma, mesh-converged = 0.00765655 Eh/site
mesh error left in fit = -7.774e-05 Eh/site
relative mesh error = -1.02 %
fit gamma/a^2 = 2.10523e-04 Eh/bohr^2
fit gamma/a^2 = 0.3278 J/m^2
converged gamma/a^2 = 2.12682e-04 Eh/bohr^2
converged gamma/a^2 = 0.3311 J/m^2
M, e(M) minus converged e (Eh/site), gamma(M) (Eh/site)
  4 5.120e-04 0.00757953
  8 1.442e-05 0.00765313
 12 6.832e-07 0.00765572
kappa: formula 0.48121, slabs 0.48274 per layer
noise per slab energy = 1.0e-05 Eh/site
noise of gamma: formula 9.747e-06 Eh/site
noise of gamma: trials 9.755e-06 Eh/site
metal: gamma = 0.00681338 Eh/site, same mesh
metal: r(31) = 6.1369e-04, leading law 6.1359e-04 Eh/site
metal: r(32) = -2.9758e-04, leading law -2.9750e-04 Eh/site
metal: gamma error, fit N=8,12,16: -7.924e-04 Eh/site
metal: gamma error, fit N=16,24,32: -4.218e-04 Eh/site
metal: gamma error, matched bulk N=32: -1.488e-04 Eh/site
ALL CHECKS PASSED
```
